# Diffusion-Length Error of Exponential Fits to Electron-Beam-Induced Current: test program

```python
"""
Result under test: for a current I = A x^(-n) exp(-x/L), n = 3/2, beside a
planar Schottky contact, a purely exponential fit gives
    local fit  : L_loc = L / (1 + n L / x)
    window fit : 1/L_fit = 1/L + n m,
                 m = 3 [b^2 - a^2 - 2 a b ln(b/a)] / (b - a)^3
x: distance from contact edge, L: diffusion length, [a, b]: fit window.
The law itself is tested against the diffusion equation in a half-space.
Reduced variables: u = x/L, depth d = h/L, s = S L/D (S: surface
recombination velocity, D: diffusivity).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve
from scipy.special import kve, erfc

POWER = 1.5


# ---------- derived formulas ----------
def local_length(x, L, n=POWER):
    return L / (1 + n * L / x)


def mean_log_slope(a, b):
    return 3 * (b**2 - a**2 - 2 * a * b * np.log(b / a)) / (b - a)**3


def window_length(a, b, L, n=POWER):
    return 1 / (1 / L + n * mean_log_slope(a, b))


# ---------- numerical fit of a straight line to ln I ----------
def fit_length(log_current, a, b):
    x = np.linspace(a, b, 4001)
    return -1 / np.polyfit(x - (a + b) / 2, log_current(x), 1)[0]


# ---------- half-space with infinitely fast surface recombination ----------
LAG_T, LAG_W = np.polynomial.laguerre.laggauss(60)


def image_fraction(u, d):
    """Collected fraction from the image-source integral, for u >= 2."""
    lateral = np.atleast_1d(u)[:, None] + LAG_T[None, :]
    r = np.sqrt(lateral**2 + d**2)
    return d / np.pi * (kve(1, r) / r * np.exp(LAG_T - r)) @ LAG_W


def shallow_slope(u):
    """-d ln I / du for a source just below the surface."""
    def integrand(t):
        return kve(1, u + t) * np.exp(-t) / (u + t)
    total = (quad(integrand, 0, 1, epsabs=0, epsrel=1e-11, limit=200)[0]
             + quad(integrand, 1, 60, epsabs=0, epsrel=1e-11, limit=200)[0])
    return kve(1, u) / u / total


# ---------- finite-volume solution of the collection probability ----------
def graded_nodes(length, first, largest):
    nodes, step = [0.0], first
    while nodes[-1] < length:
        nodes.append(nodes[-1] + step)
        step = min(1.15 * step, largest)
    return np.array(nodes)


def stiffness_and_mass(nodes):
    h = np.diff(nodes)
    g = 1 / h
    main = np.r_[g, 0] + np.r_[0, g]
    mass = 0.5 * (np.r_[h, 0] + np.r_[0, h])
    return diags([-g, main, -g], [-1, 0, 1]), mass


def collection_probability(s, first=0.002, largest=0.06):
    right = graded_nodes(12, first, largest)
    left = -graded_nodes(6, first, largest)[::-1]
    x = np.r_[left[:-1], right]
    z = graded_nodes(8, first, largest)
    kx, mx = stiffness_and_mass(x)
    kz, mz = stiffness_and_mass(z)
    matrix = (kron(kx, diags(mz)) + kron(diags(mx), kz)
              + kron(diags(mx), diags(mz)))
    fixed = np.zeros((x.size, z.size), dtype=bool)
    value = np.zeros((x.size, z.size))
    fixed[x <= 0, 0] = True
    value[x <= 0, 0] = 1.0
    if np.isinf(s):
        fixed[:, 0] = True
        value[x == 0, 0] = 0.5
    else:
        surface_loss = np.zeros((x.size, z.size))
        surface_loss[x > 0, 0] = s * mx[x > 0]
        matrix = matrix + diags(surface_loss.ravel())
    matrix = matrix.tocsr()
    free = np.flatnonzero(~fixed.ravel())
    held = np.flatnonzero(fixed.ravel())
    rows = matrix[free]
    solution = value.ravel().copy()
    solution[free] = spsolve(rows[:, free].tocsc(),
                             -rows[:, held] @ solution[held],
                             permc_spec="MMD_AT_PLUS_A")
    return x, z, solution.reshape(x.size, z.size)


def log_probe(field, depth):
    x, z, phi = field
    keep = x > 0.5
    column = CubicSpline(z, phi[keep], axis=1)(depth)
    return CubicSpline(x[keep], np.log(column))


# ---------- example: n-type silicon, rough typical values ----------
L = 10.0                 # um
mobility = 400.0         # cm2/Vs, holes
temperature = 300.0      # K
doping = 1e16            # cm^-3
S_surface = 1e5          # cm/s, rough unpassivated surface
depth = 1.5              # um, mean generation depth
spread = 1.0             # um, lateral rms width of generation
built_in = 0.45          # V
permittivity = 11.7      # relative
beam_energy = 20e3       # eV
beam_current = 100.0     # pA
pair_energy = 3.6        # eV per electron-hole pair
leakage = 0.1            # pA, constant offset left in the signal
a, b = 30.0, 60.0        # um, fit window

q = const.e
D = mobility * const.k * temperature / q              # cm2/s
lifetime = (L * 1e-4)**2 / D                          # s
s_reduced = S_surface * L * 1e-4 / D
depletion = 1e6 * np.sqrt(2 * permittivity * const.epsilon_0 * built_in
                          / (q * doping * 1e6))       # um
gain = beam_energy / pair_energy
pair_rate = beam_current * 1e-12 / q * gain           # 1/s
injected = pair_rate / (4 * np.pi * D * depth * 1e-4)  # cm^-3
d = depth / L


# ---------- tests of the error formulas on the power law ----------
def log_law(x, n=POWER):
    return -n * np.log(x) - x / L


for n in (0.5, 1.5):
    for x in (15.0, 45.0, 135.0):
        step = 1e-3 * x
        slope = (log_law(x + step, n) - log_law(x - step, n)) / (2 * step)
        assert abs(-1 / slope / local_length(x, L, n) - 1) < 1e-5
    for lo, hi in ((5.0, 60.0), (30.0, 60.0), (44.0, 46.0)):
        numeric = fit_length(lambda x: log_law(x, n), lo, hi)
        assert abs(numeric / window_length(lo, hi, L, n) - 1) < 1e-3
two_point = 1 / (1 / L + POWER * np.log(b / a) / (b - a))
assert abs((b - a) / (log_law(a) - log_law(b)) / two_point - 1) < 1e-12
limit_formula = POWER * L * (1 / 0.10 - 1)
limit_law = brentq(lambda x: 1 / (1 + L * POWER / x) - 0.9, 10, 1000)
assert abs(limit_law / limit_formula - 1) < 1e-9

# ---------- tests of the law against the diffusion equation ----------
leading = d / np.sqrt(2 * np.pi) * 30**-1.5 * np.exp(-30)
amplitude_ratio = image_fraction(30.0, d)[0] / leading
assert abs(amplitude_ratio - (1 - 9 / (8 * 30))) < 0.005
second_order = 200**2 * (shallow_slope(200.0) - 1 - 1.5 / 200)
assert abs(second_order + 9 / 8) < 0.03
power_near = 0.01 * (shallow_slope(0.01) - 1)
power_far = 200 * (shallow_slope(200.0) - 1)
assert abs(power_near - 1) < 0.02 and abs(power_far - 1.5) < 0.01
depth_ratio = image_fraction(4.0, 0.10)[0] / image_fraction(4.0, 0.05)[0]
assert abs(depth_ratio - 2) < 0.02
limit_half_space = L * brentq(lambda u: 1 / shallow_slope(u) - 0.9, 5, 40)
assert abs(limit_half_space / limit_formula - 1) < 0.08

field_inf = collection_probability(np.inf)
field_zero = collection_probability(0.0)
field_real = collection_probability(s_reduced)
field_coarse = collection_probability(s_reduced, 0.004, 0.12)
u_test = np.array([2.0, 3.0, 4.5, 6.0])
mesh_inf = np.exp(log_probe(field_inf, d)(u_test))
dev_inf = np.max(np.abs(mesh_inf / image_fraction(u_test, d) - 1))
mesh_zero = np.exp(log_probe(field_zero, 0.0)(u_test))
dev_zero = np.max(np.abs(mesh_zero / erfc(np.sqrt(u_test)) - 1))
assert dev_inf < 0.01 and dev_zero < 0.01


# ---------- fitted lengths with neglected effects ----------
def log_image(x, h=depth):
    return np.log(image_fraction(x / L, h / L))


def spread_log(x):
    nodes, weights = np.polynomial.hermite_e.hermegauss(9)
    total = sum(w * np.exp(log_image(x + spread * t))
                for t, w in zip(nodes, weights))
    return np.log(total / weights.sum())


def signal(x):
    return beam_current * gain * image_fraction(np.atleast_1d(x) / L, d)


def mesh_fit(field):
    probe = log_probe(field, d)
    return fit_length(lambda x: probe(x / L), a, b)


m = mean_log_slope(a, b)
fit_law = window_length(a, b, L)
fit_shallow = fit_length(lambda x: log_image(x, 0.01), a, b)
fit_depth = fit_length(log_image, a, b)
fit_edge = fit_length(lambda x: log_image(x - depletion), a, b)
fit_spread = fit_length(spread_log, a, b)
fit_leak = fit_length(lambda x: np.log(signal(x) + leakage), a, b)
fit_inf, fit_zero = mesh_fit(field_inf), mesh_fit(field_zero)
fit_real, fit_coarse = mesh_fit(field_real), mesh_fit(field_coarse)
assert abs(fit_inf / fit_depth - 1) < 0.005
assert abs(fit_coarse / fit_real - 1) < 0.01
assert max(fit_law, fit_depth, fit_real, fit_zero) < L


def corrected(fitted, n=POWER):
    return 1 / (1 / fitted - n * m)


direct = fit_length(lambda x: log_image(x) + POWER * np.log(x), a, b)
assert abs(direct / corrected(fit_depth) - 1) < 1e-3
assert corrected(fit_depth) > L

# ---------- output ----------
print(f"L = {L:.1f} um, window {a:.0f} to {b:.0f} um, T = {temperature:.0f} K")
print(f"mobility = {mobility:.0f} cm2/Vs, D = {D:.2f} cm2/s")
print(f"lifetime = {lifetime*1e9:.1f} ns, doping = {doping:.0e} cm^-3")
print(f"S = {S_surface:.0e} cm/s, S L/D = {s_reduced:.2f}")
print(f"generation depth = {depth} um, lateral rms = {spread} um")
print(f"beam = {beam_energy/1e3:.0f} keV, {beam_current:.0f} pA")
print(f"pair energy = {pair_energy} eV, pairs per electron = {gain:.0f}")
print("x (um): local L (um), error (%) of law; error (%) of half-space")
for x in (20.0, 30.0, 45.0, 60.0, 135.0):
    law = local_length(x, L)
    exact = 100 * (1 / shallow_slope(x / L) - 1)
    print(f"  {x:5.0f}: {law:.3f}, {100*(law/L-1):.1f}; {exact:.1f}")
print(f"10% error distance, law = {limit_formula:.1f} um")
print(f"10% error distance, half-space = {limit_half_space:.1f} um")
print(f"window slope m = {m:.6f} 1/um, 1/midpoint = {2/(a+b):.6f} 1/um")
print(f"two-point fit of law = {two_point:.3f} um")
print(f"least-squares fit of law = {fit_law:.3f} um")
print(f"  relative error = {100*(fit_law/L-1):.1f} %")
print("Least-squares fits of computed currents (um):")
print(f"  half-space, depth 0.01 um = {fit_shallow:.3f}")
print(f"  half-space, example depth = {fit_depth:.3f}")
print(f"  with depletion-edge offset = {fit_edge:.3f}")
print(f"  with lateral spread = {fit_spread:.3f}")
print(f"  with leakage {leakage} pA = {fit_leak:.3f}")
print(f"  mesh, S infinite = {fit_inf:.3f}")
print(f"  mesh, example S = {fit_real:.3f}")
print(f"  mesh, S zero = {fit_zero:.3f}")
print(f"  shift on doubling mesh step = {fit_coarse-fit_real:.4f}")
print("Lengths after correction (um):")
print(f"  S infinite, n=3/2: {corrected(fit_depth):.3f}")
print(f"  example S, n=3/2: {corrected(fit_real):.3f}")
print(f"  S zero, n=1/2: {corrected(fit_zero, 0.5):.3f}")
print(f"  S zero, wrong n=3/2: {corrected(fit_zero):.3f}")
print(f"signal at {a:.0f} um = {signal(a)[0]:.1f} pA (S infinite)")
print(f"signal at {b:.0f} um = {signal(b)[0]:.2f} pA (S infinite)")
print(f"signal at {limit_formula:.0f} um = {signal(limit_formula)[0]:.2e} pA")
print(f"built-in potential = {built_in} V, depletion = {depletion:.3f} um")
print(f"injected density / doping = {100*injected/doping:.2f} %")
print(f"local power at x/L=0.01: {power_near:.4f}; at 200: {power_far:.4f}")
print(f"second-order slope coefficient = {second_order:.4f}")
print(f"amplitude / leading law at x/L=30 = {amplitude_ratio:.4f}")
print(f"mesh against image integral, max = {100*dev_inf:.3f} %")
print(f"mesh against erfc, max = {100*dev_zero:.3f} %")
print("PASS")
```

Output:

```
L = 10.0 um, window 30 to 60 um, T = 300 K
mobility = 400 cm2/Vs, D = 10.34 cm2/s
lifetime = 96.7 ns, doping = 1e+16 cm^-3
S = 1e+05 cm/s, S L/D = 9.67
generation depth = 1.5 um, lateral rms = 1.0 um
beam = 20 keV, 100 pA
pair energy = 3.6 eV, pairs per electron = 5556
x (um): local L (um), error (%) of law; error (%) of half-space
     20: 5.714, -42.9; -38.9
     30: 6.667, -33.3; -30.5
     45: 7.500, -25.0; -23.1
     60: 8.000, -20.0; -18.7
    135: 9.000, -10.0; -9.6
10% error distance, law = 135.0 um
10% error distance, half-space = 128.8 um
window slope m = 0.022741 1/um, 1/midpoint = 0.022222 1/um
two-point fit of law = 7.426 um
least-squares fit of law = 7.456 um
  relative error = -25.4 %
Least-squares fits of computed currents (um):
  half-space, depth 0.01 um = 7.651
  half-space, example depth = 7.656
  with depletion-edge offset = 7.647
  with lateral spread = 7.650
  with leakage 0.1 pA = 7.689
  mesh, S infinite = 7.657
  mesh, example S = 7.649
  mesh, S zero = 9.129
  shift on doubling mesh step = 0.0014
Lengths after correction (um):
  S infinite, n=3/2: 10.362
  example S, n=3/2: 10.350
  S zero, n=1/2: 10.187
  S zero, wrong n=3/2: 13.258
signal at 30 um = 245.8 pA (S infinite)
signal at 60 um = 4.82 pA (S infinite)
signal at 135 um = 8.52e-04 pA
built-in potential = 0.45 V, depletion = 0.241 um
injected density / doping = 1.78 %
local power at x/L=0.01: 1.0054; at 200: 1.4945
second-order slope coefficient = -1.1049
amplitude / leading law at x/L=30 = 0.9648
mesh against image integral, max = 0.158 %
mesh against erfc, max = 0.253 %
PASS
```
